SPEED-DEPENDENT COLLISION FREQUENCY AND GRAD SPLITTING FOR HARD SPHERES

Statement

A uniform dilute gas consists of smooth elastic hard spheres of mass m, diameter d and number density n. Its velocity distribution is a Maxwellian at temperature T times 1 + φ. Under molecular chaos and to first order in φ, the Boltzmann equation reads ∂φ/∂t = Lφ, with

L = K − ν(c).

Here ν(c) multiplies φ by the collision frequency of a molecule of speed c. With a = √(2k_BT/m), x = c/a and D(x) = ∫₀ˣ exp(−y²) dy,

ν(c) = Γ [exp(−x²) + (2x + 1/x) D(x)],  Γ = n d² √(2πk_BT/m) = √π n d² a.

Limits: ν(0) = 2Γ = πnd² v̄ with v̄ = √(8k_BT/(πm)), and ν(c)/c → πnd² as c → ∞.

In the space of functions φ that are square integrable with the Maxwellian as weight, K is compact and self-adjoint. The essential spectrum of L is the half-line from −∞ to −ν(0). The continuous spectrum therefore lies at or below −ν(0), and any spectral point above −ν(0) is an isolated eigenvalue of finite multiplicity.

Free path in a nitrogen model at low pressure

Take p = 1 Pa, T = 300 K, m = 28 amu for N₂, and an assumed hard-sphere diameter d = 0.37 nm. The ideal-gas law gives n = 2.41 × 10²⁰ m⁻³, and a = 422 m/s. The mean free path of a molecule of speed c is ℓ(c) = c/ν(c).

x = 0.1: c = 42.2 m/s, ν = 4.96 × 10⁴ s⁻¹, ℓ = 0.851 mm
x = 1: c = 422 m/s, ν = 6.45 × 10⁴ s⁻¹, ℓ = 6.54 mm
x = 3: c = 1270 m/s, ν = 1.39 × 10⁵ s⁻¹, ℓ = 9.12 mm

For c → 0 the frequency tends to ν(0) = 4.95 × 10⁴ s⁻¹ and ℓ vanishes as c/ν(0). For c → ∞ the path tends to 1/(πnd²) = 9.63 mm. In this model the essential spectrum begins at −4.95 × 10⁴ s⁻¹ and extends downwards.

Common definitions

Velocities in units of a are the vectors ξ (the molecule followed, |ξ| = x) and η (its partner). The Maxwellian is M(ξ) = π^(−3/2) exp(−ξ²), and g = η − ξ. The unit vector e points from the partner's centre to that of the molecule followed, so a collision requires e·g > 0. It gives

ξ′ = ξ + e(e·g),  η′ = η − e(e·g).

The linearised operator is

Lφ(ξ) = n d² a ∫dη M(η) ∫de (e·g) [φ(ξ′) + φ(η′) − φ(ξ) − φ(η)],

with e over the hemisphere e·g > 0. The third term is −νφ. The fourth is −K₁φ, the first two form K₂φ, and K = K₂ − K₁.

Put ψ = √M φ, which turns the weighted space into the ordinary space of square-integrable functions. Since ∫de (e·g) = π|g|, the kernel of K₁ becomes πnd²a |ξ − ζ| √(M(ξ)M(ζ)). It is symmetric, and the double integral of its square is 3(πnd²a)², because the mean of |ξ − ζ|² over two Maxwellians is 3. So K₁ is a self-adjoint Hilbert–Schmidt operator, hence compact. Each route has to supply ν and the compactness of K₂.

Route 1: relative velocity and isotropic scattering

Step 1, frequency. The third term gives ν = πnd²a ∫dη M(η)|η − ξ|. Average |η − ξ| over the directions of η at fixed |η| = y:

½ ∫₋₁¹ √(x² + y² − 2xyμ) dμ = x + y²/(3x) for y < x, and y + x²/(3y) for y > x.

With 4πy²M = (4/√π) y² exp(−y²),

ν = πnd²a (4/√π) { ∫₀ˣ [x + y²/(3x)] y² exp(−y²) dy + ∫ₓ^∞ [y + x²/(3y)] y² exp(−y²) dy }.

Write E = exp(−x²). Integration by parts gives

∫₀ˣ y² exp(−y²) dy = (D − xE)/2,
∫₀ˣ y⁴ exp(−y²) dy = 3D/4 − 3xE/4 − x³E/2,
∫ₓ^∞ y³ exp(−y²) dy = (x² + 1)E/2,
∫ₓ^∞ y exp(−y²) dy = E/2.

The terms in x²E cancel, and the brace equals E/4 + xD/2 + D/(4x). Since πnd²a/√π = Γ, the stated ν follows. Both forms of the shell average, divided by x, decrease with x. Hence ν/c falls and ℓ rises with speed.

Step 2, kernel of K₂. Let θ be the angle between e and g, and let ω be the unit vector 2e(e·g)/|g| − g/|g|. It makes the angle 2θ with g, so dω = 4 cos θ de and (e·g) de = (|g|/4) dω, with ω over the full sphere. Then

ξ′ = ξ + g/2 + |g|ω/2,  η′ = ξ + g/2 − |g|ω/2.

Replacing ω by −ω exchanges ξ′ and η′, so the two gain terms are equal. For any function h of a vector,

|g| ∫dω h(|g|ω/2) = 4 ∫dr δ(r² − g²/4) h(r).

Set the final velocity to ζ = ξ + q, so that r = q − g/2 and r² − g²/4 = q² − q·g. One gain term is therefore n d² a ∫dζ w(ξ,ζ) φ(ζ), where

w = ∫dg M(ξ + g) δ(q² − q·g) = exp(−(s + |q|)²)/(√π |q|),  s = ξ·q/|q|.

The delta function has fixed the component of g along q at |q|, and the two transverse components have been integrated out.

For ψ the kernel of K₂ is A = 2nd²a w √(M(ξ)/M(ζ)). Since ζ² − ξ² = (s + |q|)² − s²,

A(ξ,ζ) = (2Γ/(π|q|)) exp(−s²/2 − (s + |q|)²/2) = (2Γ/(π|q|)) exp(−q²/4 − (2s + |q|)²/4).

Exchanging ξ and ζ replaces s by −(s + |q|), which leaves A unchanged.

Step 3, compactness. Use polar coordinates for q about ξ, with s = xμ. The integral of exp(−(2xμ + |q|)²/4) over −1 < μ < 1 is at most 2 and at most √π/x, hence at most 4/(1 + x). The factor exp(−q²/4) makes the remaining integral over |q| finite, so for j = 0, 1, 2, …

∫dζ A (1 + |q|)^j ≤ C/(1 + x),  ∫dζ A² (1 + |q|)^j ≤ C/(1 + x),

where C denotes constants that may depend on j. In the second integral the volume element q² d|q| cancels the factor 1/q² of A². For j = 0 the first bound and the Schur test make K₂ bounded. From 1 + x ≤ (1 + |ζ|)(1 + |q|) it follows that

∫dζ A(ξ,ζ)(1 + |ζ|)^(−j) ≤ C(1 + x)^(−j−1).

Let B be the kernel of K₂². Two applications of this bound give ∫dη B(ξ,η) ≤ C(1 + x)^(−2) and ∫dη B(ξ,η)(1 + |η|)^(−1) ≤ C(1 + x)^(−3). By the Cauchy–Schwarz inequality, the squared kernel of K₂³ is at most

∫dη B(ξ,η) · ∫dη B(ξ,η) A(η,ζ)².

Integrated over ζ, this is at most C(1 + x)^(−5), which is integrable over ξ in three dimensions. So K₂³ is Hilbert–Schmidt and compact. As K₂ is bounded and self-adjoint, the spectral theorem makes K₂ compact as well.

Step 4, spectrum. K is compact and self-adjoint, and −ν is a self-adjoint multiplication operator. Weyl's theorem gives L the essential spectrum of −ν. By Step 1 the shell average increases with x, so ν rises continuously from ν(0) to infinity. The essential spectrum is the half-line up to −ν(0).

Route 2: exchange of normal components

Step 1, frequency. Fix e and let s = ξ·e and u = η·e. The collision rule replaces the component s of ξ by u and leaves the transverse components alone. A collision needs u > s, and its rate factor is e·g = u − s. After integration over the transverse components of η, u has the density exp(−u²)/√π. Counting all collisions gives

ν = n d² a ∫de ∫ₛ^∞ du (u − s) exp(−u²)/√π.

The inner integral is

∫ₛ^∞ (u − s) exp(−u²) du = ½ exp(−s²) − (√π/2) s erfc(s).

Its values at s and −s add up to exp(−s²) + 2sD(s). With e in polar coordinates about ξ and s = xμ,

ν = (2Γ/x) ∫₀ˣ [exp(−s²) + 2sD(s)] ds.

By parts, ∫₀ˣ 2sD(s) ds = x²D − D/2 + xE/2, with E = exp(−x²) and D = D(x). The whole integral is xE/2 + (x² + ½)D, and the stated ν follows.

Step 2, kernel of K₂. The final velocity is ζ = ξ + (u − s)e, so dζ = (u − s)² du de. The gain term in φ(ξ′) has the kernel nd²a exp(−u²)/(√π(u − s)). For the term in φ(η′), write η′ = ξ + g − e(e·g) = ξ + e*(e*·g), where e* is the unit vector perpendicular to e in the plane of e and g, with e*·g > 0. This maps the angle θ between e and g to π/2 − θ. The measure |g| cos θ sin θ dθ is unchanged, so both terms have the same kernel. Passing to ψ, with ζ² − ξ² = u² − s²,

A(ξ,ζ) = (2Γ/(π(u − s))) exp(−(s² + u²)/2).

Exchanging ξ and ζ reverses e and sends (s, u) to (−u, −s), so A is symmetric.

Step 3, compactness. The row integral R(x) = ∫dζ A is

R(x) = (4Γ/x) ∫₋ₓˣ ds ∫ₛ^∞ du (u − s) exp(−(s² + u²)/2).

Over the full half-plane u > s the double integral equals 2√π, as a rotation of the axes by π/4 shows. Hence R(x) < 8√π Γ/x. The inner integral is a bounded function of s, so R also stays bounded as x → 0.

Cut K₂ at a radius ρ according to the value of x in the result. By the Schur test, the part with x > ρ has a norm of at most the square root of sup R(x > ρ) times sup R, which tends to zero as ρ → ∞. For the part with x < ρ,

∫dζ A² = (4Γ²/π²) ∫de ∫ₛ^∞ du exp(−s² − u²),

which is bounded, so the integral over x < ρ is finite and this part is Hilbert–Schmidt. K₂ is thus a limit in norm of Hilbert–Schmidt operators, and is compact.

Step 4, spectrum. Differentiating the formula for ν gives

dν/dx = (2Γ/x²) ∫₀ˣ (x² − y²) exp(−y²) dy > 0,

so −ν takes every value from −ν(0) downwards. K is compact and self-adjoint, and Weyl's theorem again gives the half-line up to −ν(0) as the essential spectrum of L.

What each route assumes

Both routes assume a uniform dilute gas, molecular chaos, small φ, equal masses and a Maxwellian background. They share the common definitions, the compactness of K₁, the Schur test and Weyl's theorem.

Route 1 uses a total cross-section πd² that does not depend on relative speed, scattering that is isotropic in the centre-of-mass frame, and the isotropy of the Maxwellian. Compactness comes from the third power of K₂ and the spectral theorem.

Route 2 uses an impulse along the line of centres, which exchanges the normal velocity components of equal masses, and the factorisation of the Maxwellian into independent components. Compactness comes from a cut-off in speed and convergence in norm.